# Coulomb-diamond slopes and the gate lever arm of a single-electron transistor: test program

```python
"""
Coulomb-diamond edges of a source-grounded single-electron transistor.
Result under test:
  source edge slope dVd/dVg = -Cg/Cd
  drain edge slope  dVd/dVg = +Cg/(C-Cd)
  sum of inverse magnitudes = C/Cg
Cs, Cd, Cg, C0: island capacitance to source, drain, gate, other ground.
C: their sum. Vd, Vg: drain and gate voltage. N: excess electrons.
Internal units: charge in e, voltage in V, energy in eV, capacitance in e/V.
Conductance is in 1/Mohm, so currents are in microampere.
The current onset is found from capacitor energies, battery work and a
master equation; the slope formulas are not used to locate it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

E_CHARGE = const.e
AF = 1e-18 / E_CHARGE            # one attofarad in e/V
COLD = 1e-9                      # thermal energy in eV for sharp edges


def make_device(caps_af, conductance, offset=0.0, orbital=0.0):
    return dict(caps=np.array(caps_af) * AF, g=np.array(conductance),
                offset=offset, orbital=orbital)


def potential(dev, n, volts):
    """Island potential from its charge and the electrode voltages."""
    caps = dev["caps"]
    return (dev["offset"] - n + caps @ volts) / caps.sum()


def tunnel_cost(dev, n, lead, volts):
    """Energy cost of moving one electron from a lead to the island."""
    caps = dev["caps"]
    before = potential(dev, n, volts)
    after = potential(dev, n + 1, volts)
    field_change = 0.5 * caps @ ((after - volts)**2 - (before - volts)**2)
    supplied = caps * (before - after)      # change of plate charges
    supplied[lead] -= 1.0                   # replacement of the electron
    return field_change - volts @ supplied + dev["orbital"]


def electrode_voltages(bias, gate, split=0.0):
    return np.array([-split * bias, (1 - split) * bias, gate, 0.0])


def rate(cost, kt):
    cost = np.where(np.abs(cost) < 1e-6 * kt, 1e-6 * kt, cost)
    return cost / np.expm1(np.clip(cost / kt, -600, 600))


def current(dev, bias, gate, kt=COLD, split=0.0):
    """Stationary electron flow from source to island, in microampere."""
    volts = electrode_voltages(bias, gate, split)
    costs = np.array([[tunnel_cost(dev, n, lead, volts) for lead in (0, 1)]
                      for n in range(-2, 3)])
    enter = rate(costs, kt) * dev["g"]
    leave = rate(-costs, kt) * dev["g"]
    steps = np.log(enter.sum(axis=1)) - np.log(leave.sum(axis=1))
    log_p = np.concatenate(([0.0], np.cumsum(steps)))
    prob = np.exp(log_p - log_p.max())
    prob /= prob.sum()
    return prob[:-1] @ enter[:, 0] - prob[1:] @ leave[:, 0]


def find_edge(dev, bias, side, kt=COLD, threshold=None, split=0.0):
    """Gate voltage where current stops, left (-1) or right (+1)."""
    caps = dev["caps"]
    if threshold is None:
        threshold = 1e-7 * dev["g"].min()
    inside = (0.5 - dev["offset"] + dev["orbital"] * caps.sum()) / caps[2]
    assert abs(current(dev, bias, inside, kt, split)) > threshold
    step = side * 0.02 / caps[2]
    outside = inside + step
    for _ in range(60):
        if abs(current(dev, bias, outside, kt, split)) < threshold:
            break
        inside, outside = outside, outside + step
    else:
        raise AssertionError("no blockade found")
    for _ in range(40):
        middle = 0.5 * (inside + outside)
        if abs(current(dev, bias, middle, kt, split)) < threshold:
            outside = middle
        else:
            inside = middle
    return 0.5 * (inside + outside)


def measured_slopes(dev):
    """Fit source and drain onset lines over both signs of bias."""
    biases = np.array([-0.6, -0.3, 0.3, 0.6]) / dev["caps"].sum()
    slopes = []
    for lead, orientation in ((0, -1), (1, 1)):
        gates = np.array([find_edge(dev, b, orientation * np.sign(b))
                          for b in biases])
        for b, gate in zip(biases, gates):
            # the named junction must be the one at its threshold
            cost = tunnel_cost(dev, 0, lead, electrode_voltages(b, gate))
            assert abs(cost) < 2e-6
        fit = np.polyfit(gates, biases, 1)
        assert np.max(np.abs(np.polyval(fit, gates) - biases)) < 1e-5
        slopes.append(fit[0])
    return slopes


# Main device and three contrasting ones
caps_af = [1.3, 1.0, 0.1, 0.1]
resistance_mohm = np.array([1.0, 2.0])
main = make_device(caps_af, 1 / resistance_mohm)
devices = [main,
           make_device([0.5, 2.0, 0.3, 0.0], [1.0, 0.02], 0.17),
           make_device([1.8, 0.4, 0.2, 0.5], [0.03, 1.0], -0.21, 0.004),
           make_device([0.7, 0.9, 0.8, 0.2], [1.0, 1.0], 0.0, 0.01)]
slope_results = []
for dev in devices:
    cs, cd, cg, c0 = dev["caps"]
    total = cs + cd + cg + c0
    source_slope, drain_slope = measured_slopes(dev)
    assert np.isclose(source_slope, -cg / cd, rtol=2e-4)
    assert np.isclose(drain_slope, cg / (total - cd), rtol=2e-4)
    inverse_sum = 1 / abs(source_slope) + 1 / abs(drain_slope)
    assert np.isclose(inverse_sum, total / cg, rtol=2e-4)
    slope_results.append((source_slope, drain_slope, inverse_sum))

# Electrochemical-potential formula against capacitor and battery bookkeeping
rng = np.random.default_rng(4)
for dev in devices:
    for n in range(-1, 3):
        volts = np.array([0.0, rng.uniform(-.1, .1), rng.uniform(-2, 2), 0.0])
        caps = dev["caps"]
        mu = ((n + 0.5 - dev["offset"] - caps[2] * volts[2]
               - caps[1] * volts[1]) / caps.sum() + dev["orbital"])
        for lead in (0, 1):
            assert np.isclose(tunnel_cost(dev, n, lead, volts),
                              mu + volts[lead], atol=1e-11)

# Diamond with one excess electron: positive-bias tip
cs, cd, cg, c0 = main["caps"]
total = main["caps"].sum()
height, period = 1 / total, 1 / cg
tip_gate = (1.5 - cd / total) / cg
assert abs(current(main, 0.999 * height, tip_gate)) < 1e-9
assert abs(current(main, 1.001 * height, tip_gate)) > 1e-6
tip_phi = potential(main, 1, electrode_voltages(height, tip_gate))
drops = np.array([abs(tip_phi), abs(height - tip_phi)])
assert np.allclose(drops, height / 2)

# Gate period from repetition of the full current at fixed bias
read_bias = 0.04
for gate in (0.3, 0.8, 1.2):
    assert np.isclose(current(main, read_bias, gate, 0.002),
                      current(main, read_bias, gate + period, 0.002),
                      rtol=1e-5, atol=1e-10)

# Edge positions and a bias split equally between source and drain
left = find_edge(main, read_bias, -1)
right = find_edge(main, read_bias, 1)
assert np.isclose((right - left) / read_bias, total / cg, rtol=2e-4)
split_inverse = [(find_edge(main, read_bias, side, split=0.5)
                  - 0.5 / cg) / read_bias for side in (-1, 1)]
assert np.isclose(split_inverse[1] - split_inverse[0], total / cg, rtol=2e-4)
assert abs(split_inverse[0] + cd / cg) > 0.5

# Thermal distortion when edges are read as constant-current contours
temperature = 20.0
kt = const.k * temperature / E_CHARGE
contour = 0.25 * kt * main["g"].min()
widths = [find_edge(main, b, 1, kt, contour)
          - find_edge(main, b, -1, kt, contour) for b in (0.02, 0.04)]
thermal_sum = (widths[1] - widths[0]) / 0.02
assert abs(thermal_sum / (total / cg) - 1) < 0.05
center_current = current(main, read_bias, 0.5 / cg, kt)

# Offset-charge jump between reading the left and right edges
jump = 0.01
shifted = make_device(caps_af, 1 / resistance_mohm, offset=jump)
jump_sum = (find_edge(shifted, read_bias, 1) - left) / read_bias
assert np.isclose(total / cg - jump_sum, jump / (cg * read_bias), rtol=0.01)

# Rough geometry and material inputs; lengths in nm
width, length, thickness = 5.0, 5.0, 3.0
source_gap, drain_gap, gate_gap = 2.0, 2.5, 10.0
eps_barrier, eps_gate = 20.0, 3.9
eps0_af_nm = const.epsilon_0 * 1e9
plate_source = eps_barrier * eps0_af_nm * width * thickness / source_gap
plate_drain = eps_barrier * eps0_af_nm * width * thickness / drain_gap
plate_gate = eps_gate * eps0_af_nm * width * length / gate_gap
atom_density, state_density = 57.0, 1.0
atoms = atom_density * width * length * thickness
level_spacing = 2 / (atoms * state_density)
lifetime = height * const.hbar / (E_CHARGE**2 * resistance_mohm.min() * 1e6)
junction_field = drops[0] / source_gap * 10
gate_max = 1.5 / cg
gate_field = gate_max / gate_gap * 10
gate_barrier, gate_mass = 3.0, 0.4


def decay(x):
    barrier = max(gate_barrier - gate_max * x / gate_gap, 0.0)
    return np.sqrt(2 * gate_mass * const.m_e * barrier * E_CHARGE) \
        / const.hbar * 1e-9


log_transmission = -2 * quad(decay, 0, gate_gap)[0] / np.log(10)
assert level_spacing < 0.1 * height and lifetime < 0.1 * height

# Total capacitance and charging addition energy in atomic units
cap_au = 4 * np.pi * const.epsilon_0 * const.physical_constants["Bohr radius"][0]
total_au = sum(caps_af) * 1e-18 / cap_au
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
assert np.isclose(hartree_ev / total_au, height, rtol=1e-7)

for name, value in zip(("source", "drain", "gate", "other ground"), caps_af):
    print(f"capacitance to {name}: {value:.2f} aF")
print(f"total capacitance: {sum(caps_af):.2f} aF = {total_au:.1f} a.u.")
main_source, main_drain, main_sum = slope_results[0]
print(f"source slope, formula: {-cg/cd:.5f} V/V")
print(f"source slope, current onset: {main_source:.5f} V/V")
print(f"drain slope, formula: {cg/(total-cd):.5f} V/V")
print(f"drain slope, current onset: {main_drain:.5f} V/V")
print(f"inverse source magnitude, formula: {cd/cg:.3f}")
print(f"inverse drain magnitude, formula: {(total-cd)/cg:.3f}")
print(f"inverse sum, current onset: {main_sum:.3f}")
print(f"C/Cg: {total/cg:.3f}")
print(f"lever arm Cg/C: {cg/total:.4f}")
print(f"gate period: {period:.4f} V")
print(f"diamond half-height: {height:.5f} V")
print(f"charging addition energy: {height:.5f} eV = {1/total_au:.6f} Ha")
print(f"first zero-bias crossing: {0.5/cg:.4f} V")
print(f"reading bias: {read_bias:.3f} V")
print(f"left edge at reading bias: {left:.4f} V")
print(f"right edge at reading bias: {right:.4f} V")
print(f"window width at reading bias: {right-left:.4f} V")
print(f"split-bias inverse slopes: {split_inverse[0]:.3f}, "
      f"{split_inverse[1]:.3f}")
print(f"split-bias inverse sum: {split_inverse[1]-split_inverse[0]:.3f}")
print(f"temperature: {temperature:.1f} K")
print(f"thermal energy: {kt:.5f} eV")
print(f"source, drain resistance: {resistance_mohm[0]:.1f}, "
      f"{resistance_mohm[1]:.1f} Mohm")
print(f"current at crossing gate and reading bias: {center_current*1e3:.3f} nA")
print(f"constant-current contour: {contour*1e3:.3f} nA")
print(f"inverse sum from warm contours at 0.02, 0.04 V, sequential tunnelling only: {thermal_sum:.3f}")
print(f"offset-charge jump: {jump:.3f} e")
print(f"sharp-edge inverse sum at reading bias after jump between edges: {jump_sum:.3f}")
print(f"island width, length, thickness: {width:.1f}, {length:.1f}, "
      f"{thickness:.1f} nm")
print(f"source, drain, gate gaps: {source_gap:.1f}, {drain_gap:.1f}, "
      f"{gate_gap:.1f} nm")
print(f"rough relative permittivity, barrier, gate: {eps_barrier:.1f}, "
      f"{eps_gate:.1f}")
print(f"plate estimates source, drain, gate: {plate_source:.2f}, "
      f"{plate_drain:.2f}, {plate_gate:.3f} aF")
print(f"rough Ti atom density: {atom_density:.0f} per nm^3")
print(f"rough Ti density of states: {state_density:.1f} per eV per atom")
print(f"estimated orbital spacing: {level_spacing:.5f} eV")
print(f"estimated lifetime broadening: {lifetime:.5f} eV")
print(f"junction voltage at diamond tip: {drops[0]:.5f} V")
print(f"largest mean junction field at tip: {junction_field:.3f} MV/cm")
print(f"gate voltage at right zero-bias corner: {gate_max:.3f} V")
print(f"gate-oxide field there, uniform-field estimate: {gate_field:.3f} MV/cm")
print(f"rough gate barrier: {gate_barrier:.1f} eV")
print(f"rough gate tunnelling mass: {gate_mass:.1f} electron masses")
print(f"log10 gate-oxide transmission, uniform field: {log_transmission:.1f}")
print("all good")
```

It prints:

```
capacitance to source: 1.30 aF
capacitance to drain: 1.00 aF
capacitance to gate: 0.10 aF
capacitance to other ground: 0.10 aF
total capacitance: 2.50 aF = 424.6 a.u.
source slope, formula: -0.10000 V/V
source slope, current onset: -0.10000 V/V
drain slope, formula: 0.06667 V/V
drain slope, current onset: 0.06667 V/V
inverse source magnitude, formula: 10.000
inverse drain magnitude, formula: 15.000
inverse sum, current onset: 25.000
C/Cg: 25.000
lever arm Cg/C: 0.0400
gate period: 1.6022 V
diamond half-height: 0.06409 V
charging addition energy: 0.06409 eV = 0.002355 Ha
first zero-bias crossing: 0.8011 V
reading bias: 0.040 V
left edge at reading bias: 0.4011 V
right edge at reading bias: 1.4011 V
window width at reading bias: 1.0000 V
split-bias inverse slopes: -11.000, 14.000
split-bias inverse sum: 25.000
temperature: 20.0 K
thermal energy: 0.00172 eV
source, drain resistance: 1.0, 2.0 Mohm
current at crossing gate and reading bias: 6.857 nA
constant-current contour: 0.215 nA
inverse sum from warm contours at 0.02, 0.04 V, sequential tunnelling only: 25.556
offset-charge jump: 0.010 e
sharp-edge inverse sum at reading bias after jump between edges: 24.599
island width, length, thickness: 5.0, 5.0, 3.0 nm
source, drain, gate gaps: 2.0, 2.5, 10.0 nm
rough relative permittivity, barrier, gate: 20.0, 3.9
plate estimates source, drain, gate: 1.33, 1.06, 0.086 aF
rough Ti atom density: 57 per nm^3
rough Ti density of states: 1.0 per eV per atom
estimated orbital spacing: 0.00047 eV
estimated lifetime broadening: 0.00026 eV
junction voltage at diamond tip: 0.03204 V
largest mean junction field at tip: 0.160 MV/cm
gate voltage at right zero-bias corner: 2.403 V
gate-oxide field there, uniform-field estimate: 2.403 MV/cm
rough gate barrier: 3.0 eV
rough gate tunnelling mass: 0.4 electron masses
log10 gate-oxide transmission, uniform field: -37.0
all good
```
